**Exchange splitting of the half-filled Hubbard dimer**

For hopping $t$ and on-site repulsion $U$, second-order hopping gives $H_{\rm eff}=J_0(\mathbf S_1\cdot\mathbf S_2-1/4)$ with $J_0=4t^2/U$, while the exact singlet–triplet splitting is $J=[\sqrt{U^2+16t^2}-U]/2$. The program builds fermion operators in the full Fock space and asserts that the second-order hopping matrix equals the spin Hamiltonian. By diagonalization it also asserts the exact spectrum, the error law $J_0-J=J^2/U$ and the ionic weight $J/(U+2J)$ for several values of $t/U$. Further assertions cover Pauli blocking of the triplet, intersite repulsion, direct exchange, a site-energy difference and a second orbital with Hund coupling. For rough VO$_2$ pair values, $t=0.7$ eV and $U=4$ eV, the output gives $J_0=0.490$ eV and $J=0.441$ eV, an overestimate of 11% relative to $J$. Among the neglected effects sized with rough inputs, intersite repulsion of 0.5 eV raises $J$ to 0.491 eV, and a field of 1 MV/cm changes it by about 3 parts in 100,000. When an upper orbital that does not hop lies less than 0.23 eV above the lower one, the lowest triplet is no longer the one that defines the exchange splitting. Hopping between the upper orbitals raises this threshold, to about 0.36 eV for a hopping of 0.2 eV and 0.50 eV for 0.4 eV.

## Numerical verification

```python
# Half-filled Hubbard dimer: second-order exchange and its exact counterpart.
# Result under test: H_eff = J0 (S1.S2 - 1/4), J0 = 4 t^2/U, and the exact
# singlet-triplet splitting J = E_T - E_S = (sqrt(U^2 + 16 t^2) - U)/2.
# t: hopping, U: on-site repulsion, V: intersite repulsion, K: direct exchange,
# D: site-energy difference. Energies are in eV unless a ratio is stated.
# All spectra come from fermion operators built in the full Fock space.
import numpy as np
from scipy import constants


def fock_operators(n_orbitals):
    """Annihilators c[orbital][spin], spin 0 = up and 1 = down."""
    parity, lower = np.diag([1.0, -1.0]), np.array([[0.0, 1.0], [0.0, 0.0]])
    n_modes, flat = 2 * n_orbitals, []
    for mode in range(n_modes):
        op = np.eye(1)
        for k in range(n_modes):
            factor = parity if k < mode else lower if k == mode else np.eye(2)
            op = np.kron(op, factor)
        flat.append(op)
    return [[flat[2 * o], flat[2 * o + 1]] for o in range(n_orbitals)]


def density(c, o):
    return sum(c[o][s].T @ c[o][s] for s in (0, 1))


def double(c, o):
    return c[o][0].T @ c[o][0] @ c[o][1].T @ c[o][1]


def hop(c, i, j):
    one_way = sum(c[i][s].T @ c[j][s] for s in (0, 1))
    return one_way + one_way.T


def spin_z(c, o):
    return 0.5 * (c[o][0].T @ c[o][0] - c[o][1].T @ c[o][1])


def spin_plus(c, o):
    return c[o][0].T @ c[o][1]


def spin_dot(c, i, j):
    p, q = spin_plus(c, i), spin_plus(c, j)
    return spin_z(c, i) @ spin_z(c, j) + 0.5 * (p @ q.T + p.T @ q)


def pair_transfer(c, i, j):
    one_way = c[i][0].T @ c[i][1].T @ c[j][1] @ c[j][0]
    return one_way + one_way.T


def sector(H, conditions):
    """Block of H in which diagonal operators take the given values."""
    keep = np.all([np.isclose(np.diag(op), v) for op, v in conditions], axis=0)
    return H[np.ix_(keep, keep)]


def lowest(H, conditions):
    return np.linalg.eigvalsh(sector(H, conditions))[0]


# ---------- the dimer ----------
c2 = fock_operators(2)
flat = [c2[o][s] for o in (0, 1) for s in (0, 1)]
for a in range(4):
    for b in range(4):
        anti = flat[a] @ flat[b].T + flat[b].T @ flat[a]
        assert np.allclose(anti, np.eye(16) * (a == b))
N2 = density(c2, 0) + density(c2, 1)
Z2 = spin_z(c2, 0) + spin_z(c2, 1)
DOCC = double(c2, 0) + double(c2, 1)
HOP = hop(c2, 0, 1)


def dimer(t, U):
    return -t * HOP + U * DOCC


def splitting(H):
    """Lowest triplet (Sz = 1) minus lowest Sz = 0 level, two electrons."""
    return lowest(H, [(N2, 2), (Z2, 1)]) - lowest(H, [(N2, 2), (Z2, 0)])


def exact_J(t, U):
    return 0.5 * (np.sqrt(U**2 + 16 * t**2) - U)


t, U = 0.7, 4.0
T = -t * HOP
two = np.isclose(np.diag(N2), 2)
cov = two & np.isclose(np.diag(DOCC), 0)
ion = two & np.isclose(np.diag(DOCC), 1)
assert cov.sum() == 4 and ion.sum() == 2
assert np.allclose(T[np.ix_(cov, cov)], 0)
assert np.allclose(T[np.ix_(ion, ion)], 0)

# Virtual hopping compared with the spin operator, matrix element by element
T_pq = T[np.ix_(cov, ion)]
SS = spin_dot(c2, 0, 1)[np.ix_(cov, cov)]
J0 = 4 * t**2 / U
assert np.allclose(-T_pq @ T_pq.T / U, J0 * (SS - np.eye(4) / 4))

# Spin-exchange operator identity on the singly occupied states
swap = sum(c2[0][s].T @ c2[0][r] @ c2[1][r].T @ c2[1][s]
           for s in (0, 1) for r in (0, 1))
assert np.allclose(swap[np.ix_(cov, cov)], 0.5 * np.eye(4) + 2 * SS)

# Pauli blocking and constructive interference
vacuum = np.eye(16)[0]
up_down = c2[0][0].T @ c2[1][1].T @ vacuum
down_up = c2[0][1].T @ c2[1][0].T @ vacuum
up_up = c2[0][0].T @ c2[1][0].T @ vacuum
singlet = (up_down - down_up) / np.sqrt(2)
triplet0 = (up_down + down_up) / np.sqrt(2)
dot = spin_dot(c2, 0, 1)
assert np.isclose(singlet @ dot @ singlet, -0.75)
assert np.isclose(triplet0 @ dot @ triplet0, 0.25)
assert np.allclose(T @ triplet0, 0) and np.allclose(T @ up_up, 0)
amp_singlet = np.linalg.norm(T @ singlet)
amp_product = np.linalg.norm(T @ up_down)
assert np.isclose(amp_singlet, 2 * t)
assert np.isclose(amp_product, np.sqrt(2) * t)

# Exact splitting, full spectrum, error law and ionic weight
for ratio in (0.02, 0.1, 0.175, 0.5, 2.0, -0.3):
    H = dimer(ratio, 1.0)
    J_num = splitting(H)
    assert np.isclose(J_num, exact_J(ratio, 1.0), atol=1e-11)
    assert np.isclose(4 * ratio**2 - J_num, J_num**2, atol=1e-11)
    levels = np.linalg.eigvalsh(sector(H, [(N2, 2)]))
    assert np.allclose(levels, [-J_num, 0, 0, 0, 1, 1 + J_num], atol=1e-11)
    block = sector(H, [(N2, 2)])
    ground = np.linalg.eigh(block)[1][:, 0]
    weight_num = ground @ sector(DOCC, [(N2, 2)]) @ ground
    assert np.isclose(weight_num, J_num / (1 + 2 * J_num), atol=1e-10)
quartic = (splitting(dimer(0.02, 1.0)) - 4 * 0.02**2) / 0.02**4
assert abs(quartic + 16) < 0.1  # next term of the series is about 0.05 here

H = dimer(t, U)
J = splitting(H)
levels, vectors = np.linalg.eigh(sector(H, [(N2, 2)]))
ionic_weight = vectors[:, 0] @ sector(DOCC, [(N2, 2)]) @ vectors[:, 0]
kB = constants.k / constants.e

# ---------- intersite repulsion and direct exchange ----------
V, K = 0.5, 0.02
exchange = sum(c2[0][s].T @ c2[1][r].T @ c2[0][r] @ c2[1][s]
               for s in (0, 1) for r in (0, 1))
exchange = exchange + pair_transfer(c2, 0, 1)
repulsion = density(c2, 0) @ density(c2, 1)


def formula_VK(v, k):
    half = (U - v) / 2
    return np.sqrt(half**2 + 4 * t**2) - half - 2 * k


for v, k in ((V, 0.0), (0.0, K), (1.1, 0.07)):
    assert np.isclose(splitting(H + v * repulsion + k * exchange),
                      formula_VK(v, k), atol=1e-11)
J_V = splitting(H + V * repulsion)
J_K = splitting(H + K * exchange)

# ---------- electric field along the pair ----------
tilt = 0.5 * (density(c2, 0) - density(c2, 1))
small_t, big_D = 0.01, 0.3
J_tilt = splitting(dimer(small_t, 1.0) + big_D * tilt)
# relative tolerance covers the fourth-order term, of order 4 t^2/U^2
assert np.isclose(J_tilt, 4 * small_t**2 / (1 - big_D**2), rtol=2e-3)
assert not np.isclose(J_tilt, 4 * small_t**2, rtol=2e-2)
spacing_nm, field_MV_cm = 0.26, 1.0
D = field_MV_cm * 1e8 * spacing_nm * 1e-9
field_change = splitting(H + D * tilt) / J - 1

# ---------- coupling to a neighbouring pair: four sites in a row ----------
c4 = fock_operators(4)
N4 = sum(density(c4, o) for o in range(4))
Z4 = sum(spin_z(c4, o) for o in range(4))
t_between = 0.2


def two_pairs(link):
    return (-t * (hop(c4, 0, 1) + hop(c4, 2, 3)) - link * hop(c4, 1, 2)
            + U * sum(double(c4, o) for o in range(4)))


def chain_gap(link):
    Hc = two_pairs(link)
    e0, e1, e2 = [lowest(Hc, [(N4, 4), (Z4, m)]) for m in (0, 1, 2)]
    assert e0 < e1 < e2  # hence total spins 0, 1 and 2
    return e1 - e0


assert np.isclose(chain_gap(0.0), J, atol=1e-10)
J_chain = chain_gap(t_between)

# ---------- second orbital with Hund coupling ----------
# Orbitals 0, 1: hopping orbital on sites 1, 2; orbitals 2, 3: the upper one,
# which does not hop. Rotationally invariant on-site interaction.
hund, crystal = 0.7, 0.5
S_plus = sum(spin_plus(c4, o) for o in range(4))
S_squared = Z4 @ Z4 + 0.5 * (S_plus @ S_plus.T + S_plus.T @ S_plus)
N_upper = density(c4, 2) + density(c4, 3)


def two_orbital(split):
    Hm = -t * hop(c4, 0, 1) + split * N_upper
    Hm = Hm + U * sum(double(c4, o) for o in range(4))
    for a, b in ((0, 2), (1, 3)):
        Hm = Hm + (U - 2.5 * hund) * density(c4, a) @ density(c4, b)
        Hm = Hm - 2 * hund * spin_dot(c4, a, b)
        Hm = Hm + hund * pair_transfer(c4, a, b)
    return Hm


def orbital_levels(split):
    Hm = two_orbital(split)
    e_s = lowest(Hm, [(N4, 2), (Z4, 0)])
    e_t = lowest(Hm, [(N4, 2), (Z4, 1)])
    e_mixed = lowest(Hm, [(N4, 2), (Z4, 1), (N_upper, 1)])
    assert e_s < e_t
    return e_t - e_s, e_mixed


Hm = two_orbital(crystal)
assert np.allclose(Hm @ S_squared, S_squared @ Hm)
W = U - 3 * hund
gain = 0.5 * (np.sqrt(W**2 + 4 * t**2) - W)
J_orb, mixed = orbital_levels(crystal)
assert np.isclose(mixed, crystal - gain, atol=1e-10)
near_split = 0.1
J_near, mixed_near = orbital_levels(near_split)
assert mixed > 0 > mixed_near  # the lowest triplet changes character
assert orbital_levels(gain + 0.01)[1] > 0 > orbital_levels(gain - 0.01)[1]

# ---------- temperature ----------
temperature = 300.0
boltz = np.exp(-J / (kB * temperature))
triplet_population = 3 * boltz / (1 + 3 * boltz)

print("Rough inputs for a vanadium pair in dimerized VO2")
print(f"hopping t = {t:.2f} eV")
print(f"on-site repulsion U = {U:.2f} eV")
print(f"ratio t/U = {t / U:.3f}")
print(f"singlet hopping amplitude = {amp_singlet:.3f} eV")
print(f"up-down product-state hopping amplitude = {amp_product:.3f} eV")
print(f"second-order splitting J0 = {J0:.4f} eV")
print(f"exact dimer splitting J = {J:.4f} eV")
print(f"exact dimer splitting J/kB = {J / kB:.0f} K")
print(f"J0 - J = {J0 - J:.4f} eV")
print(f"overestimate (J0 - J)/J = {100 * (J0 / J - 1):.2f} %")
print(f"ionic weight of ground state = {100 * ionic_weight:.2f} %")
print("two-electron levels (eV): " + " ".join(f"{x + 0.0:.4f}" for x in
                                              np.round(levels, 10) + 0.0))
print(f"fourth-order coefficient at t/U = 0.02: {quartic:.3f}")
print("Table: t/U, J0/U, exact J/U, overestimate in %")
for ratio in (0.025, 0.05, 0.1, 0.175, 0.3):
    j = splitting(dimer(ratio, 1.0))
    print(f"{ratio:.3f}  {4 * ratio**2:.5f}  {j:.5f}  "
          f"{100 * (4 * ratio**2 / j - 1):.2f}")
print("Neglected effects, one at a time, rough inputs")
print(f"intersite repulsion V = {V:.2f} eV: J = {J_V:.4f} eV")
print(f"direct exchange K = {K:.3f} eV: J = {J_K:.4f} eV")
print(f"pair spacing = {spacing_nm:.2f} nm")
print(f"field along pair = {field_MV_cm:.1f} MV/cm")
print(f"site-energy difference D = {D:.4f} eV")
print(f"relative change of J by field = {field_change:.2e}")
print(f"hopping between pairs = {t_between:.2f} eV")
print(f"singlet-triplet gap of two coupled pairs = {J_chain:.4f} eV")
print(f"Hund coupling = {hund:.2f} eV")
print(f"orbital splitting = {crystal:.2f} eV: gap = {J_orb:.4f} eV")
print(f"mixed-orbital triplet above superexchange triplet = {mixed:.4f} eV")
print(f"critical orbital splitting = {gain:.4f} eV")
print(f"orbital splitting = {near_split:.2f} eV: gap = {J_near:.4f} eV")
print(f"mixed-orbital triplet energy there = {mixed_near:.4f} eV")
print(f"temperature = {temperature:.0f} K")
print(f"thermal energy kB T = {kB * temperature:.4f} eV")
print(f"thermal triplet population = {triplet_population:.2e}")
print("done: every assertion held")
```

Output:

```
Rough inputs for a vanadium pair in dimerized VO2
hopping t = 0.70 eV
on-site repulsion U = 4.00 eV
ratio t/U = 0.175
singlet hopping amplitude = 1.400 eV
up-down product-state hopping amplitude = 0.990 eV
second-order splitting J0 = 0.4900 eV
exact dimer splitting J = 0.4413 eV
exact dimer splitting J/kB = 5121 K
J0 - J = 0.0487 eV
overestimate (J0 - J)/J = 11.03 %
ionic weight of ground state = 9.04 %
two-electron levels (eV): -0.4413 0.0000 0.0000 0.0000 4.0000 4.4413
fourth-order coefficient at t/U = 0.02: -15.949
Table: t/U, J0/U, exact J/U, overestimate in %
0.025  0.00250  0.00249  0.25
0.050  0.01000  0.00990  0.99
0.100  0.04000  0.03852  3.85
0.175  0.12250  0.11033  11.03
0.300  0.36000  0.28102  28.10
Neglected effects, one at a time, rough inputs
intersite repulsion V = 0.50 eV: J = 0.4911 eV
direct exchange K = 0.020 eV: J = 0.4013 eV
pair spacing = 0.26 nm
field along pair = 1.0 MV/cm
site-energy difference D = 0.0260 eV
relative change of J by field = 3.12e-05
hopping between pairs = 0.20 eV
singlet-triplet gap of two coupled pairs = 0.4310 eV
Hund coupling = 0.70 eV
orbital splitting = 0.50 eV: gap = 0.4496 eV
mixed-orbital triplet above superexchange triplet = 0.2700 eV
critical orbital splitting = 0.2300 eV
orbital splitting = 0.10 eV: gap = 0.3210 eV
mixed-orbital triplet energy there = -0.1300 eV
temperature = 300 K
thermal energy kB T = 0.0259 eV
thermal triplet population = 1.16e-07
done: every assertion held
```
